# Elastic acoustic phonon scattering in a Kane band with Bloch overlap: verification in Python

```python
"""Elastic acoustic-phonon scattering in an isotropic Kane conduction band.

Result under test (hbar = electron mass = charge = 1 inside the program):
  W(E) = Xi^2 kT (2m)^(3/2) sqrt(E(1+x)) (1+2x) F(x) / (2 pi c_l)
  F(x) = [(1+x)^2 + x^2/3] / (1+2x)^2,   x = E/gap
E: energy above the band edge; m: edge mass; Xi: dilation energy;
c_l: longitudinal elastic constant; F: angle-averaged Bloch overlap.
Leaving out the overlap means F = 1, which is too large for every E > 0.
"""
import numpy as np
from scipy.constants import physical_constants, m_e, k as k_boltzmann, e as charge
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0]
TIME = physical_constants["atomic unit of time"][0]
SPEED = physical_constants["atomic unit of velocity"][0]
BOHR_NM = BOHR * 1e9
PRESSURE = HARTREE_EV * charge / BOHR**3
PER_NS = 1e-9 / TIME

# Rough typical parameters of InAs near room temperature
gap_ev, mass, split_ev, xi_ev = 0.354, 0.023, 0.39, 5.1
c11_gpa, c12_gpa, c44_gpa, density_si = 83.0, 45.0, 40.0, 5680.0
lo_ev, eps_high, eps_static, temperature = 0.030, 12.3, 15.1, 300.0
carriers_cm3 = 1e16

gap, split, xi = gap_ev / HARTREE_EV, split_ev / HARTREE_EV, xi_ev / HARTREE_EV
kt_ev = k_boltzmann * temperature / charge
kt = kt_ev / HARTREE_EV
# Longitudinal constant of the cubic crystal averaged over directions
cl_gpa = c11_gpa + 0.4 * (c12_gpa + 2 * c44_gpa - c11_gpa)
c_l = cl_gpa * 1e9 / PRESSURE
sound_si = np.sqrt(cl_gpa * 1e9 / density_si)
sound = sound_si / SPEED


def band_k(energy):
    return np.sqrt(2 * mass * energy * (1 + energy / gap))


def weights(energy):
    x = energy / gap
    return (1 + x) / (1 + 2 * x), x / (1 + 2 * x)


def mean_overlap(x):
    return ((1 + x)**2 + x**2 / 3) / (1 + 2 * x)**2


def momentum_overlap(x):
    return (1 + 4 * x / 3 + 2 * x**2 / 3) / (1 + 2 * x)**2


def state_density(energy):
    x = energy / gap
    return (2 * mass)**1.5 * np.sqrt(energy * (1 + x)) * (1 + 2 * x) / (4 * np.pi**2)


def elastic_rate(energy, overlap=True):
    factor = mean_overlap(energy / gap) if overlap else 1.0
    return 2 * np.pi * xi**2 * kt / c_l * state_density(energy) * factor


# ---- Eight-function k.p matrix: s, x, y, z, each with two spins ----
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
P_SPACE = np.kron(np.diag([0, 1, 1, 1]), np.eye(2)).astype(complex)
L_SIGMA = np.zeros((8, 8), complex)
for axis in range(3):
    angular = np.zeros((4, 4), complex)
    b, c = (axis + 1) % 3, (axis + 2) % 3
    angular[b + 1, c + 1], angular[c + 1, b + 1] = -1j, 1j
    L_SIGMA += np.kron(angular, PAULI[axis])
J_HALF = (P_SPACE - L_SIGMA) / 3      # projector on the split-off p functions


def coupling_p(inverse_mass, so):
    return np.sqrt(inverse_mass / (2 * (2 / (3 * gap) + 1 / (3 * (gap + so)))))


def conduction(kvec, so, p):
    orbital = np.zeros((4, 4), complex)
    orbital[0, 0] = gap
    orbital[0, 1:] = 1j * p * kvec
    orbital[1:, 0] = -1j * p * kvec
    h = np.kron(orbital, np.eye(2)) + so / 3 * (L_SIGMA - P_SPACE)
    values, vectors = np.linalg.eigh(h)
    return values[-1] - gap, vectors[:, -2:]


AXIS1, AXIS2 = np.array([1, 2, 2]) / 3, np.array([2, 1, -2]) / 3
COSINES, COS_WEIGHTS = np.polynomial.legendre.leggauss(8)


def matrix_energy(k, so, p, free=0.0):
    return conduction(k * AXIS1, so, p)[0] + free * k**2 / 2


def matrix_k(energy, so, p, free=0.0):
    top = 3 * band_k(energy)
    return brentq(lambda k: matrix_energy(k, so, p, free) - energy,
                  1e-9 * top, top, xtol=1e-15, rtol=1e-13)


def matrix_overlaps(k, so, p, p_shift=1.0):
    """Squared overlap at each cosine, summed over final spin."""
    operator = np.diag([1.0] * 2 + [p_shift] * 6)
    start = conduction(k * AXIS1, so, p)[1]
    result = []
    for mu in COSINES:
        direction = mu * AXIS1 + np.sqrt(1 - mu**2) * AXIS2
        end = conduction(k * direction, so, p)[1]
        result.append(np.sum(abs(end.conj().T @ operator @ start)**2) / 2)
    return np.array(result)


def sphere_mean(values):
    return np.sum(COS_WEIGHTS * values) / 2


def matrix_density(k, so, p, free=0.0):
    h = 1e-4 * k
    slope = (matrix_energy(k + h, so, p, free)
             - matrix_energy(k - h, so, p, free)) / (2 * h)
    return k**2 / (2 * np.pi**2 * slope)


p_zero = coupling_p(1 / mass, 0.0)
previous = 1.0
for x in (0.02, 0.1, 0.5, 1.0, 3.0, 1e4):
    energy = x * gap
    k = matrix_k(energy, 0.0, p_zero)
    assert abs(k / band_k(energy) - 1) < 1e-8
    assert abs(matrix_density(k, 0.0, p_zero) / state_density(energy) - 1) < 1e-5
    s_part, p_part = weights(energy)
    g = matrix_overlaps(k, 0.0, p_zero)
    assert np.allclose(g, (s_part + p_part * COSINES)**2, atol=1e-9)
    average = sphere_mean(g)
    assert abs(average - mean_overlap(x)) < 1e-9
    assert average < previous           # falls steadily from one
    previous = average
    relaxing = sphere_mean(g * (1 - COSINES))
    assert abs(relaxing - momentum_overlap(x)) < 1e-9
    assert relaxing < average
    # Unequal shifts of s and p functions, and the ratio that restores F = 1
    for ratio in (0.0, -0.7, 2.0):
        mixed = sphere_mean(matrix_overlaps(k, 0.0, p_zero, ratio))
        assert abs(mixed - s_part**2 - ratio**2 * p_part**2 / 3) < 1e-9
    limit_ratio = np.sqrt(9 + 6 / x)
    mixed = sphere_mean(matrix_overlaps(k, 0.0, p_zero, limit_ratio))
    assert abs(mixed - 1) < 1e-7
    assert sphere_mean(matrix_overlaps(k, 0.0, p_zero, 3.0)) < 1
assert abs(previous - 1 / 3) < 1e-3     # high-energy limit
small = 1e-3
k = matrix_k(small * gap, 0.0, p_zero)
excess = 1 / sphere_mean(matrix_overlaps(k, 0.0, p_zero)) - 1
assert abs(excess / (2 * small) - 1) < 5e-3   # next order is of size small

# Spin-orbit splitting: general weight formula and the infinite limit
for so in (0.3 * gap, split, 1e5 * gap):
    p = coupling_p(1 / mass, so)
    energy = 0.6 * gap
    k = matrix_k(energy, so, p)
    vectors = conduction(k * AXIS1, so, p)[1]
    p_weight = np.trace(vectors.conj().T @ P_SPACE @ vectors).real / 2
    half = np.trace(vectors.conj().T @ J_HALF @ vectors).real / 2
    spin_term = half - (p_weight - half) / 2
    average = sphere_mean(matrix_overlaps(k, so, p))
    formula = (1 - p_weight)**2 + p_weight**2 / 3 + 2 * spin_term**2 / 3
    assert abs(average - formula) < 1e-8 and average < 1
s_part, p_part = weights(0.6 * gap)
assert abs(average - s_part**2 - p_part**2 / 2) < 1e-4

# Thermal amplitude of one oscillator (unit mass and frequency), kT = 2
grid = np.linspace(-14, 14, 701)
step = grid[1] - grid[0]
h_osc = np.diag(1 / step**2 + grid**2 / 2)
h_osc -= (np.eye(701, k=1) + np.eye(701, k=-1)) / (2 * step**2)
levels, waves = np.linalg.eigh(h_osc)
boltzmann = np.exp(-(levels - levels[0]) / 2.0)
square = np.sum(boltzmann * (grid**2 @ waves**2)) / boltzmann.sum()
occupation = 1 / np.expm1(0.5)
assert abs(square / (occupation + 0.5) - 1) < 2e-3   # grid error of order step^2
assert abs(square / 2.0 - 1) < 0.03                   # classical value kT

# ---- Golden rule summed over phonon wavevectors, with energy exchange ----
NODES, NODE_WEIGHTS = np.polynomial.legendre.leggauss(200)


def phonon_rate(energy, kind, speed=sound, overlap=True):
    k, total = band_k(energy), 0.0
    for sign in (1, -1):                # absorption, emission
        if kind == "acoustic":
            low = 0.0
            high = brentq(lambda q: band_k(energy + sign * speed * q) + k - q,
                          k, 3 * k, xtol=1e-15)
        else:
            lo = lo_ev / HARTREE_EV
            if energy + sign * lo <= 0:
                continue
            k_end = band_k(energy + sign * lo)
            low, high = abs(k - k_end), k + k_end
        q = low + (high - low) * (NODES + 1) / 2
        if kind == "acoustic":
            omega = speed * q
            strength = xi**2 * q**2 / (2 * (c_l / speed**2) * omega)
        else:
            omega = lo + 0 * q
            strength = 2 * np.pi * lo * (1 / eps_high - 1 / eps_static) / q**2
        final = energy + sign * omega
        k_final = band_k(final)
        cosine = (k**2 + k_final**2 - q**2) / (2 * k * k_final)
        s1, p1 = weights(energy)
        s2, p2 = weights(final)
        g = (np.sqrt(s1 * s2) + np.sqrt(p1 * p2) * cosine)**2 if overlap else 1.0
        number = 1 / np.expm1(omega / kt) + (sign < 0)
        jacobian = mass * (1 + 2 * final / gap) / (k * q)
        integrand = q**2 * strength * number * g * jacobian
        total += np.sum(NODE_WEIGHTS * integrand) * (high - low) / 2 / (2 * np.pi)
    return total


energies_ev = [1.5 * kt_ev, 0.1, 0.2, 0.3]
for value in energies_ev:
    energy = value / HARTREE_EV
    for flag in (True, False):
        slow = phonon_rate(energy, "acoustic", sound / 100, flag)
        assert abs(slow / elastic_rate(energy, flag) - 1) < 1e-5
    assert phonon_rate(energy, "acoustic", overlap=False) > phonon_rate(energy, "acoustic")


# ---- Static dilation response of a cubic crystal, all three branches ----
def mean_compliance(c11, c12, c44):
    total = 0.0
    mus, mu_weights = np.polynomial.legendre.leggauss(16)
    for mu, w in zip(mus, mu_weights):
        for phi in 2 * np.pi * (np.arange(32) + 0.5) / 32:
            s = np.sqrt(1 - mu**2)
            n = np.array([s * np.cos(phi), s * np.sin(phi), mu])
            matrix = (c12 + c44) * np.outer(n, n)
            matrix += np.diag(c44 + (c11 - c12 - 2 * c44) * n**2)
            total += w / 64 * (n @ np.linalg.solve(matrix, n))
    return total


assert abs(mean_compliance(100.0, 40.0, 30.0) * 100.0 - 1) < 1e-10
anisotropy = cl_gpa * mean_compliance(c11_gpa, c12_gpa, c44_gpa)

# ---- Worked example and sizes of neglected effects at 0.2 eV ----
main_ev = 0.2
main = main_ev / HARTREE_EV
x = main / gap
k_main = band_k(main)
s_part, p_part = weights(main)
p_full = coupling_p(1 / mass - 1, split)
k_full = matrix_k(main, split, p_full, 1.0)
f_full = sphere_mean(matrix_overlaps(k_full, split, p_full))
density_ratio = matrix_density(k_full, split, p_full, 1.0) / state_density(main)
assert f_full < 1
screen_sq = 4 * np.pi * carriers_cm3 * (BOHR * 100)**3 / (eps_static * kt)


def film_energy_ev(width_nm):
    gamma = (np.pi * BOHR_NM / width_nm)**2 / (2 * mass)
    return gap_ev * (np.sqrt(1 + 4 * gamma / gap) - 1) / 2


print("InAs layer, rough typical inputs")
print(f"temperature {temperature:.0f} K, kT {kt_ev:.5f} eV")
print(f"gap {gap_ev:.3f} eV, alpha {1/gap_ev:.3f} 1/eV")
print(f"edge mass {mass:.3f} electron masses")
print(f"dilation energy Xi {xi_ev:.2f} eV")
print(f"C11, C12, C44: {c11_gpa:.0f}, {c12_gpa:.0f}, {c44_gpa:.0f} GPa")
print(f"density {density_si:.0f} kg/m3")
print(f"averaged c_l {cl_gpa:.1f} GPa, sound speed {sound_si:.0f} m/s")
print(f"Main case: E {main_ev:.2f} eV, x = alpha E {x:.4f}")
print(f"gamma(E) {main_ev*(1+x):.4f} eV, k {k_main/BOHR_NM:.4f} 1/nm")
print(f"s weight {s_part:.4f}, p weight {p_part:.4f}")
print(f"overlap at 0 deg {(s_part+p_part)**2:.4f}")
print(f"overlap at 90 deg {s_part**2:.4f}")
print(f"overlap at 180 deg {(s_part-p_part)**2:.4f}")
print(f"state density {state_density(main)/HARTREE_EV/BOHR_NM**3:.5f} 1/(eV nm3), one spin")
print("Table: E (eV), x, F, 1/F, F_m")
for value in energies_ev:
    y = value / gap_ev
    f = mean_overlap(y)
    print(f"  {value:.4f}  {y:.4f}  {f:.4f}  {1/f:.4f}  {momentum_overlap(y):.4f}")
print("Table: E (eV), rate with overlap, rate without (1/ns)")
for value in energies_ev:
    energy = value / HARTREE_EV
    print(f"  {value:.4f}  {elastic_rate(energy)*PER_NS:.2f}"
          f"  {elastic_rate(energy, False)*PER_NS:.2f}")
print(f"main rate with overlap {elastic_rate(main)/TIME:.3e} 1/s")
print(f"main rate without overlap {elastic_rate(main, False)/TIME:.3e} 1/s")
print("Neglected effects at the main energy")
print(f"phonon energy at q = 2k: {2*k_main*sound*HARTREE_EV*1000:.2f} meV")
for value in (energies_ev[0], main_ev):
    energy = value / HARTREE_EV
    change = phonon_rate(energy, "acoustic") / elastic_rate(energy) - 1
    print(f"energy exchange changes rate at {value:.4f} eV by {100*change:.3f} %")
print(f"spin-orbit splitting used {split_ev:.2f} eV")
print(f"F with splitting and free-electron term {f_full:.4f}, 1/F {1/f_full:.4f}")
print(f"state density ratio, that model to Kane {density_ratio:.4f}")
print(f"rate ratio, that model to Kane {density_ratio*f_full/mean_overlap(x):.4f}")
print(f"F if p functions do not shift {s_part**2:.4f}")
print(f"p/s shift ratio that would cancel the effect {np.sqrt(9+6/x):.3f}")
print(f"elastic anisotropy multiplies rate by {anisotropy:.4f}")
print(f"c_l/C11, rate factor for q along [100] {cl_gpa/c11_gpa:.4f}")
print(f"screening (q_D/2k)^2 at {carriers_cm3:.0e} 1/cm3: {screen_sq/(2*k_main)**2:.5f}")
for width in (10.0, 100.0):
    print(f"lowest film level, {width:.0f} nm hard walls: {film_energy_ev(width)*1000:.2f} meV")
polar = phonon_rate(main, "polar")
print(f"polar inputs: {lo_ev*1000:.0f} meV, eps {eps_high:.1f} and {eps_static:.1f}")
print(f"polar optical rate {polar/TIME:.3e} 1/s")
print(f"polar to acoustic rate ratio {polar/elastic_rate(main):.1f}")
print("done: every assertion held")
```

Printed output:

```
InAs layer, rough typical inputs
temperature 300 K, kT 0.02585 eV
gap 0.354 eV, alpha 2.825 1/eV
edge mass 0.023 electron masses
dilation energy Xi 5.10 eV
C11, C12, C44: 83, 45, 40 GPa
density 5680 kg/m3
averaged c_l 99.8 GPa, sound speed 4192 m/s
Main case: E 0.20 eV, x = alpha E 0.5650
gamma(E) 0.3130 eV, k 0.4347 1/nm
s weight 0.7347, p weight 0.2653
overlap at 0 deg 1.0000
overlap at 90 deg 0.5399
overlap at 180 deg 0.2204
state density 0.01416 1/(eV nm3), one spin
Table: E (eV), x, F, 1/F, F_m
  0.0388  0.1095  0.8311  1.2033  0.7765
  0.1000  0.2825  0.6824  1.4653  0.5838
  0.2000  0.5650  0.5633  1.7752  0.4334
  0.3000  0.8475  0.5029  1.9884  0.3592
Table: E (eV), rate with overlap, rate without (1/ns)
  0.0388  25.73  30.96
  0.1000  46.82  68.61
  0.2000  82.18  145.89
  0.3000  123.53  245.62
main rate with overlap 8.218e+10 1/s
main rate without overlap 1.459e+11 1/s
Neglected effects at the main energy
phonon energy at q = 2k: 2.40 meV
energy exchange changes rate at 0.0388 eV by -0.008 %
energy exchange changes rate at 0.2000 eV by -0.002 %
spin-orbit splitting used 0.39 eV
F with splitting and free-electron term 0.5967, 1/F 1.6760
state density ratio, that model to Kane 0.8691
rate ratio, that model to Kane 0.9205
F if p functions do not shift 0.5399
p/s shift ratio that would cancel the effect 4.429
elastic anisotropy multiplies rate by 1.0313
c_l/C11, rate factor for q along [100] 1.2024
screening (q_D/2k)^2 at 1e+16 1/cm3: 0.00061
lowest film level, 10 nm hard walls: 121.67 meV
lowest film level, 100 nm hard walls: 1.63 meV
polar inputs: 30 meV, eps 12.3 and 15.1
polar optical rate 6.700e+12 1/s
polar to acoustic rate ratio 81.5
done: every assertion held
```
